The Elwert factor in nonrelativistic bremsstrahlung on a point nucleus, part 1

(Sections cited here and not found follow in the second part.)

**Nonrelativistic bremsstrahlung on a point nucleus: the Born logarithm and the Elwert factor, derived twice**

An electron of 10 keV that passes a bare aluminium nucleus can give almost all its kinetic energy to one photon. If the incoming and outgoing electron are treated as plane waves, the energy-weighted cross section ω dσ/dω for a 9.9 keV photon comes out as 2.7 barn, and it falls to zero at the upper end of the free-free spectrum, the tip, where the photon takes the whole kinetic energy (radiative capture into bound states, which gives harder photons, is not treated here). The same nonrelativistic model solved with exact Coulomb waves gives 25.6 barn at 9.9 keV and 25.5 barn at the tip. The plane-wave result is low by a factor close to ten at 9.9 keV and wrong in kind at the tip, and making the projectile faster does not cure the failure at the tip, because the fault lies with the slow outgoing electron. At a fixed fraction of the energy given to the photon, the discrepancy does vanish in the limit Zα/β → 0, although for soft photons it need not decrease steadily on the way.

The result that handles both the bulk of the spectrum and the tip is

ω dσ/dω = (16/3)(Z²α³/p²) G,

G_Born = L = ln((p+p′)/(p−p′)),

G_E = L · N(η′)/N(η),  N(η) = 2πη/(1 − e^(−2πη)),

with p and p′ the initial and final electron momenta, η = Zαm/p and η′ = Zαm/p′. The ratio N(η′)/N(η) is the Elwert factor. It is not exact. For small η it makes the relative error of G of order η², however large η′ becomes. This is proved below for p′/p on any range from 0 up to a value below 1 and in the soft limit p′ → p; the crossover between these two is checked numerically only.

**Model and common starting point**

Units are ħ = c = 1 with e² = 4πα. The nucleus is a bare, fixed point charge Ze, so the electron has H = p̂²/2m + V with V = −Zα/r. An arrow marks a vector, the same letter without it is the magnitude, and a hat on p, p′, k or r in a vector expression marks the unit vector; the momentum operator is written −i∇ from here on. Abbreviations: κ = Zαm, β = p/m, x = p′/p, q⃗ = p⃗ − p⃗′, Δ = p² − p′² = 2mω. Then η = κ/p and η′ = η/x. The motion is nonrelativistic, β ≪ 1.

In the Coulomb gauge the one-photon coupling is (e/m) A⃗·(−i∇), and the A² term needs two photons. In unit volume the emission part of A⃗ is ε⃗ e^(−ik⃗·r⃗)/√(2ω). When the factor e^(−ik⃗·r⃗) is replaced by 1 (the dipole approximation, examined in the first derivation), the amplitude is e ε⃗·P⃗/(m√(2ω)) with P⃗ = ⟨f|−i∇|i⟩, the states being normalized like unit-amplitude plane waves. The golden rule, divided by the flux p/m, is

dσ = (m/p) · 2π · (4πα/(2ωm²)) Σ_ε |ε⃗·P⃗|² δ(p²/2m − p′²/2m − ω) · d³k/(2π)³ · d³p′/(2π)³.

The sum over two polarizations is |P⃗|² − |k̂·P⃗|². The angular average of k̂_i k̂_j is δ_ij/3, so the photon directions give 4π(1 − 1/3)|P⃗|² = (8π/3)|P⃗|². With d³k = ω² dω dΩ_k and d³p′ = m p′ d(p′²/2m) dΩ′, the δ function removes the final energy. The masses cancel, and the numerical factor is 2π·4π·(8π/3)/(2(2π)⁶) = 1/(6π³). Thus

dσ/dω = (α ω p′/(6π³ p)) ∫ |P⃗|² dΩ′.  (1)

With r_e = α/m the prefactor (16/3)Z²α³/p² equals (16/3)αZ²r_e²/β². The free-free Gaunt factor is √3 G/π.

**First derivation: perturbation theory and a local repair**

*The Born amplitude.* A free electron cannot emit a real photon, so the lowest order contains V once and the radiation coupling once. The transform of the potential follows from

∫ d³r e^(iQ⃗·r⃗) e^(−Λr)/r = (4π/Q) ∫₀^∞ e^(−Λr) sin(Qr) dr = 4π/(Q² + Λ²),  Re Λ > 0,  (2)

so that Ṽ(Q) = −4πZα/Q² as Λ → 0. There are two orderings. If the electron scatters first, the intermediate momentum is p⃗′ + k⃗, the vertex is ε⃗·(p⃗′+k⃗) = ε⃗·p⃗′, and the energy denominator is p²/2m − (p⃗′+k⃗)²/2m = ω − p⃗′·k⃗/m − k²/2m. If it radiates first, the intermediate momentum is p⃗ − k⃗, the vertex is ε⃗·p⃗, and the denominator is p²/2m − ω − (p⃗−k⃗)²/2m = −ω + p⃗·k⃗/m − k²/2m. In both, the nucleus absorbs p⃗ − p⃗′ − k⃗. Hence

ε⃗·P⃗ = Ṽ(|q⃗ − k⃗|) [ ε⃗·p⃗′/(ω − p⃗′·k⃗/m − k²/2m) + ε⃗·p⃗/(−ω + p⃗·k⃗/m − k²/2m) ].  (3)

*Dropping k⃗.* Since k = ω = (p−p′)(p+p′)/2m and q ≥ p − p′, one has k/q ≤ (p+p′)/2m ≤ β. In the denominators p⃗·k⃗/(mω) is at most β, and k²/(2mω) = ω/2m ≤ β²/4. The terms of first order in β in the squared amplitude are linear in k̂ times a function even in k̂, and they vanish in the integral over photon directions. The dipole approximation therefore has a relative error of order β² in dσ/dω. The program integrates (3) over all angles with k⃗ kept and tests this: at x = 0.3 the relative deviation from the dipole formula is 4.12×10⁻⁴ for β = 0.02 and 1.03×10⁻⁴ for β = 0.01. The magnetic coupling to the spin has the vertex (e/2m) σ⃗·(k⃗×ε⃗), the same in both orderings, so it multiplies the sum of the two reciprocal denominators. The leading parts 1/ω and −1/ω cancel and leave a term of size q/(mω), which makes the spin amplitude about ω/2m ≤ β²/4 times the orbital one. It is dropped with the other relativistic corrections.

With k⃗ = 0, equation (3) gives

P⃗ = Ṽ(q)(p⃗′ − p⃗)/ω = 4πZα q⃗/(ω q²),  |P⃗|² = 16π²Z²α²/(ω²q²).

*The logarithm.* With c the cosine of the scattering angle, q² = p² + p′² − 2pp′c, and

∫ dΩ′/q² = 2π ∫₋₁¹ dc/(p² + p′² − 2pp′c) = (2π/2pp′) ln[(p+p′)²/(p−p′)²] = 2πL/(pp′).

Inserting in (1), ω dσ/dω = (αp′/6π³p) · 16π²Z²α² · 2πL/(pp′) = (16/3)Z²α³L/p², so G = L. Because q dq = −pp′ dc, the logarithm is ∫dq/q between q_min = p − p′ and q_max = p + p′: each factor of e in momentum transfer contributes equally, and energy conservation alone sets the limits. For soft photons p − p′ ≈ ω/β and L ≈ ln(2pβ/ω). Near the tip L = 2x + O(x³). That zero is pure phase space: ∫|P⃗|²dΩ′ stays finite as p′ → 0, and the factor p′ in (1) vanishes.

*Exact states in the acceleration form.* For eigenstates of H, ⟨f|[H, −i∇]|i⟩ = −ωP⃗, and [H, −i∇] = [V, −i∇] = i∇V with ∇V = Zα r̂/r². Therefore

P⃗ = −(iZα/ω) ⟨f| r̂/r² |i⟩.  (4)

With plane waves, integration by parts gives ⟨f|∇V|i⟩ = −iq⃗Ṽ(q) and returns the Born amplitude. In a central potential a scattering state normalized like a plane wave is ψ = (4π/pr) Σ i^l e^(±iσ_l) u_l(pr) Y_lm(r̂) Y*_lm(p̂), where u_l is the regular radial solution oscillating with unit amplitude at infinity. The phase is fixed by matching the incoming (or outgoing) spherical wave to that of the plane wave, and only its unit modulus matters here. The integral over p̂′ makes the cross section independent of p̂, so one may also average over p̂, and orthonormality of the Y_lm removes all phases:

∫dΩ′ |⟨f|r̂/r²|i⟩|² = ((4π)³/(pp′)²) Σ_{l,l′} R² Σ_{m,m′} |⟨l′m′|r̂|lm⟩|²,  R = ∫₀^∞ u_l(η, pr) u_l′(η′, p′r) dr/r².

The angular sum is three times that of the z component. With |⟨l+1,m|cos θ|l,m⟩|² = ((l+1)² − m²)/((2l+1)(2l+3)) and Σm² = l(l+1)(2l+1)/3, the sum over m is (l+1)/3, so the full sum equals l_>, the larger of l and l′ = l ± 1. Equations (1) and (4) then give ω dσ/dω = (32/3)Z²α³ Σ l_> R²/(p³p′), that is

G = (2/pp′) Σ l_> R².  (5)

*Normalization of the radial waves.* With ρ = pr the radial equation is u″ + (1 + 2η/ρ − l(l+1)/ρ²)u = 0. Setting u = ρ^(l+1) e^(iρ) w gives ρw″ + (2l+2+2iρ)w′ + (2i(l+1) + 2η)w = 0, and y = −2iρ turns this into Kummer's equation y w″ + (2l+2−y)w′ − (l+1−iη)w = 0. So u_l = c_l ρ^(l+1) e^(iρ) M(l+1−iη; 2l+2; −2iρ), with

M = ((2l+1)!/|Γ(l+1+iη)|²) ∫₀¹ e^(−2iρt) t^(l−iη) (1−t)^(l+iη) dt,

as term-by-term integration of the exponential series confirms. For large ρ the endpoints dominate. The point t = 0 contributes Γ(l+1−iη)(2iρ)^(−(l+1−iη)), of modulus |Γ(l+1+iη)| (2ρ)^(−l−1) e^(−πη/2), because |i^(iη)| = e^(−πη/2). The substitution t → 1−t shows that, after multiplication by e^(iρ), the point t = 1 contributes the complex conjugate. The sum oscillates with twice that modulus, and unit amplitude requires

c_l = 2^l e^(πη/2) |Γ(l+1+iη)|/(2l+1)!.

The reflection formula gives |Γ(1+iη)|² = iηΓ(iη)Γ(1−iη) = πη/sinh πη. Hence c₀² = e^(πη)πη/sinh πη = N(η), which is the density |ψ(0)|² at the nucleus relative to a plane wave, and 3c₁ = c₀√(1+η²). For small η, N = 1 + πη + O(η²), so plane waves represent the two states near the nucleus only when η ≪ 1 and η′ ≪ 1. For large η, N → 2πη: attraction draws a slow electron in.

*The tip.* Take x ≪ 1 and η ≪ 1, with η′ = η/x arbitrary. In (5) the fast wave u_l(pr) oscillates on the length 1/p, while the slow wave varies on the longer lengths 1/κ and 1/p′. The integral R then has an asymptotic expansion fixed by the Taylor series of the slow wave at r = 0, the individual terms being evaluated with a convergence factor e^(−0·ρ), since a smooth slowly varying function times a rapid oscillation contributes nothing from the far region. The radial equation for l′ = 0 gives u₀ = c₀′ p′r (1 − κr + O(κ²r², p′²r²)). The final p wave starts as c₁′(p′r)², smaller at r ~ 1/p by about x√(1+η′²) = √(x²+η²), and it adds incoherently in (5), so it contributes at relative order x² + η². Only l = 1, l′ = 0 remains:

R = c₀′ p′ [ J(−1) − η J(0) ],  J(s) = ∫₀^∞ ρ^s u₁(η, ρ) dρ.

In the second term the free wave u₁ = sin ρ/ρ − cos ρ suffices, and J(0) = π/2 − 0. For J(−1), divide the l = 1 equation by ρ and integrate. Two integrations by parts give ∫u″/ρ = [u′/ρ + u/ρ²] + 2∫u/ρ³, and the last term cancels the centrifugal term. With u ≈ c₁ρ² the boundary term is −3c₁, so

J(−1) = 3c₁ − 2η J(−2).

For the free wave, sin ρ/ρ³ − cos ρ/ρ² = d/dρ[−sin ρ/2ρ² + cos ρ/2ρ] + sin ρ/2ρ, and the bracket vanishes at both ends, so J(−2) = π/4. With 3c₁ = 1 + πη/2 + O(η²) this gives J(−1) = 1 + O(η²). Then R = c₀′p′(1 − πη/2), and (5) yields

G = 2x N(η′) (1 − πη) [1 + O(η², x²)].  (6)

As x → 0, xN(η′) → 2πη, and G tends to the finite value 4πη(1 − πη): the density N(η′) grows as 1/p′ and cancels the phase-space factor. The calculation also shows where −πη comes from in the acceleration form (4). The distortion of the incoming wave cancels at first order, and the term is due to the slope −κr of the final wave across the emission region. This assignment depends on the form of the matrix element: in the second derivation, which works with −i∇ directly, the same −πη appears through N(η)e^(−2πη), built from factors of the initial state.

*The soft end.* As ω → 0 the denominators ±ω in (3) dominate, and the same pole appears in every order in V, from emission on the free legs before and after the collision. Ṽ(q) is then replaced by the full elastic amplitude. For the Coulomb potential its modulus equals the Born value for every η (shown at the start of the second derivation). So G is again ∫dq/q over the range where the pole term dominates. That range ends where the collision lasts as long as a photon period, which is at q of order ω/β for η up to about one and of order ηω/β for large η, where the orbit is classical. The argument fixes the coefficient of ln(1/ω) at one for every η and leaves an η-dependent additive constant open.

*The factor.* A multiplier f in G = f·L must tend to 1 when η, η′ → 0, must equal N(η′)(1 − πη) near the tip at small η by (6), and must tend to 1 as η′ → η for any η. The ratio N(η′)/N(η) meets all three, since 1/N(η) = 1 − πη + O(η²). Its tip value is 2x·2πη′/N(η) = 4πη/N(η) = 2(1 − e^(−2πη)). On this road the factor is an interpolation between three limits, and nothing has been shown about intermediate x.

**Second derivation: the exact Coulomb matrix element**

*States.* Try ψ = e^(ipz) g(ζ) with ζ = r − z. Then |∇ζ|² = 2ζ/r, ∇²ζ = 2/r and ∂ζ/∂z = −ζ/r, and (∇² + p² + 2κ/r)ψ = 0 becomes ζg″ + (1 − ipζ)g′ + κg = 0. With y = ipζ this is y g″ + (1−y)g′ − iηg = 0, so g = M(iη; 1; y). For 0 < Re a < 1 define the average

⟨h⟩_a = (1/Γ(a)Γ(1−a)) ∫₀¹ t^(a−1)(1−t)^(−a) h(t) dt,  ⟨tⁿ⟩_a = (a)_n/n!,

the second relation being the Beta integral, with (a)_n = a(a+1)…(a+n−1). Then M(a;1;y) = ⟨e^(ty)⟩_a. All results obtained from such averages are analytic in a and are continued to a = iη at the end. The endpoints give, for large |y|, M ≈ (−y)^(−a)/Γ(1−a) + e^y y^(a−1)/Γ(a). For y = ipζ, |(−y)^(−iη)| = e^(−πη/2), so the first term is a unit-amplitude wave with a logarithmic phase if g is multiplied by n = e^(πη/2)Γ(1−iη). Thus |ψ(0)|² = |n|² = N(η), in agreement with c₀². The second term carries e^(ipz)e^(ipζ) = e^(ipr), an outgoing wave of modulus |n| e^(−πη/2)/(|Γ(iη)| pζ) = η/(pr(1 − cos θ)) = 2κ/(q²r) with q² = 2p²(1 − cos θ). This equals the Born value m|Ṽ|/2π, which is the fact used for the soft end of the first derivation.

The final state must have incoming spherical waves; it is the complex conjugate of the outgoing state for −p⃗′. Hence

ψ_i = n e^(ip⃗·r⃗) M(a; 1; i(pr − p⃗·r⃗)),  ψ_f* = n′ e^(−ip⃗′·r⃗) M(b; 1; i(p′r + p⃗′·r⃗)),  a = iη, b = iη′.

*Reduction to one scalar integral.* Acting on the plane-wave factor, −i∇ gives p⃗⟨f|i⟩, which vanishes because the energies differ. Acting on M, note that for y = i(pr − p⃗·r⃗) one has ∇_r y = i(p r̂ − p⃗) and ∇_p y = i(r p̂ − r⃗), so ∇_r = −(p/r)∇_p on any function of y at fixed a. Therefore

P⃗ = i n n′ p ∇_p I,  I = ∫ d³r (e^(−λr)/r) e^(iq⃗·r⃗) M(a;1;i(pr − p⃗·r⃗)) M(b;1;i(p′r + p⃗′·r⃗)),

where the gradient is taken at fixed q⃗, p⃗′, a, b, the relation q⃗ = p⃗ − p⃗′ is imposed afterwards, and λ → 0⁺. I is the Nordsieck integral.

*Evaluation of I.* Write both M as averages, over t with parameter a and over s with parameter b. The r integral is (2) with Q⃗ = q⃗ − tp⃗ + sp⃗′ and Λ = λ − i(tp + sp′). In D = Q² + Λ² the terms t²p² and s²p′² cancel between Q² and Λ², leaving

D = A − tB + sC − tsE,

A = q² + λ²,  B = 2q⃗·p⃗ + 2iλp,  C = 2q⃗·p⃗′ − 2iλp′,  E = 2(pp′ + p⃗·p⃗′).

Write D = U − tW with U = A + sC, W = B + sE. Expanding in t, ⟨1/(U − tW)⟩_a = (1/U) Σ (a)_n (W/U)ⁿ/n! = U^(a−1)(U − W)^(−a). With H₁ = A − B,

I = 4π ⟨ (A + sC)^(a−1) (H₁ + s(C−E))^(−a) ⟩_b.

Let K = A + C and substitute s = Aτ/w, w = K − Cτ, which maps 0 to 0 and 1 to 1. Then 1 − s = K(1−τ)/w, ds = AK dτ/w², A + sC = AK/w, and H₁ + s(C−E) = H₁K(1 − zτ)/w with z = (H₁C − A(C−E))/(H₁K). The powers of w add to (1−b) + b + (1−a) + a − 2 = 0. The powers of A add to a + b − 1, those of K to −b, those of H₁ to −a. What remains is ⟨(1 − zτ)^(−a)⟩_b = Σ (a)_n(b)_n zⁿ/(n!)² = F(a,b;1;z), the Gauss hypergeometric function. So

I = 4π A^(a+b−1) H₁^(−a) K^(−b) F(a,b;1;z),  1 − z = AS/(H₁K),  S = A − B + C − E.  (7)

The manipulations hold as written when B, C, E are small and real. Both sides are analytic in these parameters as long as D has no zero on the unit square, and for λ > 0 it has none: Im D = −2λ(tp + sp′) vanishes only at t = s = 0, where D = A > 0. A, H₁, K, S are the values of D at the four corners, and their arguments lie in (−π, 0]. The program tests (7) against two-dimensional quadrature of ⟨⟨4π/D⟩⟩ at finite λ and real a, b.

This part has derived the Born logarithm, reached the Elwert factor as an interpolation between three limits, and reduced the exact Coulomb matrix element to the closed form (7). It remains to take (7) on shell, carry out the gradient and the angle integral, and measure the Elwert factor against the exact result, including for a 10 keV electron on aluminium.
